# Apparent permittivity of a plate measured with a series air gap: a program that tests the result

```python
"""
Result under test: a plate (relative permittivity eps, thickness d) in series
with an air gap of total thickness g has the apparent permittivity
    eps_app = eps / (1 + eps*g/d)
when its capacitance is converted with the plate thickness d.
For eps = 100 and g/d = 0.01 this is 50.

The independent road is a finite-element minimization of the field energy.
Lengths are in mm unless a name says otherwise. Electrodes differ by 1 V in
the solver, which returns capacitance divided by the vacuum permittivity.
Material values (rutile ceramic) are rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_field(x, y, eps_cell, fixed, potential, axisymmetric=False):
    """Linear triangles on a structured mesh; returns C/eps0 and potential."""
    index = np.arange(x.size).reshape(x.shape)
    p, q = index[:-1, :-1].ravel(), index[1:, :-1].ravel()
    r, s = index[1:, 1:].ravel(), index[:-1, 1:].ravel()
    tri = np.vstack([np.column_stack([p, q, r]), np.column_stack([p, r, s])])
    eps_tri = np.tile(eps_cell.ravel(), 2)
    px, py = x.ravel()[tri], y.ravel()[tri]
    gx = np.roll(py, -1, axis=1) - np.roll(py, -2, axis=1)
    gy = np.roll(px, -2, axis=1) - np.roll(px, -1, axis=1)
    twice_area = np.sum(px * gx, axis=1)
    assert np.all(twice_area > 0)
    weight = 2 * np.pi * px.mean(axis=1) if axisymmetric else 1.0
    factor = eps_tri * weight / (2 * twice_area)
    local = factor[:, None, None] * (gx[:, :, None] * gx[:, None, :]
                                     + gy[:, :, None] * gy[:, None, :])
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    K = coo_matrix((local.ravel(), (rows, cols)),
                   shape=(x.size, x.size)).tocsr()
    phi = potential.ravel().astype(float).copy()
    held = fixed.ravel()
    free = np.flatnonzero(~held)
    known = np.flatnonzero(held)
    phi[free] = spsolve(K[free][:, free].tocsc(),
                        -K[free][:, known] @ phi[known])
    return float(phi @ (K @ phi)), phi.reshape(x.shape)


def layered_capacitor(width, layers, nx=5, cells=4):
    """Each layer is (eps, thickness at left edge, thickness at right edge)."""
    u = np.linspace(0, 1, nx)
    bottom = np.zeros(nx)
    levels = [bottom]
    for _, left, right in layers:
        thick = left + (right - left) * u
        levels += [bottom + thick * k / cells for k in range(1, cells + 1)]
        bottom = bottom + thick
    y = np.array(levels).T
    x = np.repeat((width * u)[:, None], y.shape[1], axis=1)
    eps_cell = np.tile(np.repeat([l[0] for l in layers], cells), (nx - 1, 1))
    fixed = np.zeros(x.shape, bool)
    fixed[:, [0, -1]] = True
    potential = np.zeros(x.shape)
    potential[:, -1] = 1.0
    cap, phi = solve_field(x, y, eps_cell, fixed, potential)
    return cap, phi, y


def apparent(eps_plate, gap_ratio):
    return eps_plate / (1 + eps_plate * gap_ratio)


def apparent_tilted(eps_plate, thickness, gap1, gap2):
    return thickness / (gap2 - gap1) * np.log(
        (thickness + eps_plate * gap2) / (thickness + eps_plate * gap1))


eps, d, g, width = 100.0, 1.0, 0.01, 10.0
applied = 1.0  # volt
x_ratio = eps * g / d
eps_app = apparent(eps, g / d)

# Uniform gap: capacitance, fields and voltage shares from energy minimization
cap, phi, y = layered_capacitor(width, [(eps, d, d), (1.0, g, g)])
fem_app = cap * d / width
fem_spacing = cap * (d + g) / width
field_plate = (phi[0, 1] - phi[0, 0]) / (y[0, 1] - y[0, 0])
field_gap = (phi[0, -1] - phi[0, -2]) / (y[0, -1] - y[0, -2])
gap_share = 1 - phi[0, 4]
assert abs(fem_app / eps_app - 1) < 1e-7
assert abs(fem_spacing / (eps_app * (1 + g / d)) - 1) < 1e-7
assert abs(field_gap / field_plate / eps - 1) < 1e-6
assert abs(gap_share - x_ratio / (1 + x_ratio)) < 1e-7

# Atomic-unit capacitance formula against the SI finite-element capacitance
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
au_farad = const.e**2 / hartree
area_au = (width * 1e-3 / bohr)**2
cap_au = area_au / (4 * np.pi * (d / eps + g) * 1e-3 / bohr)
cap_si = const.epsilon_0 * cap * width * 1e-3
assert abs(cap_au * au_farad / cap_si - 1) < 1e-7
cap_bonded = const.epsilon_0 * 1e-3 * width * layered_capacitor(
    width, [(eps, d, d)])[0]

# Dividing the gap between both faces leaves the result unchanged
split = layered_capacitor(width, [(1.0, 0.3 * g, 0.3 * g), (eps, d, d),
                                  (1.0, 0.7 * g, 0.7 * g)])[0] * d / width
assert abs(split / fem_app - 1) < 1e-7

# Other gaps and permittivities, the inversion, and the ceiling d/g
gap_table = []
for ratio in (0.001, 0.003, 0.01, 0.03, 0.1):
    value = layered_capacitor(width, [(eps, d, d),
                                      (1.0, ratio * d, ratio * d)])[0] * d / width
    assert abs(value / apparent(eps, ratio) - 1) < 1e-7
    assert abs(value / (1 - value * ratio) / eps - 1) < 1e-5
    gap_table.append((ratio, value))
huge = layered_capacitor(width, [(1e5, d, d), (1.0, g, g)])[0] * d / width
assert 0.998 * d / g < huge < d / g

# Misjudged gap: exact inversion and its first-order sensitivity
recovered = [fem_app / (1 - fem_app * f * g / d) for f in (0.9, 1.1)]
small = 1e-4
slope = (1 / (1 - fem_app * (1 + small) * g / d)
         - 1 / (1 - fem_app * (1 - small) * g / d)) * fem_app / eps / (2 * small)
assert abs(slope - x_ratio) < 1e-4

# Tilted electrode, almost touching at one edge, with the same mean gap
gap1, gap2 = 0.001 * g, 1.999 * g
tilt_fem = layered_capacitor(width, [(eps, d, d), (1.0, gap1, gap2)],
                             nx=201, cells=12)[0] * d / width
tilt_column = apparent_tilted(eps, d, gap1, gap2)
assert 1 - 1e-6 < tilt_fem / tilt_column < 1.01
assert tilt_fem > fem_app

# Edge fields for thin disc electrodes of the same area, plate cut flush
radius = width / np.sqrt(np.pi)


def stretch(n, strength):
    t = np.linspace(0, 1, n + 1)
    return np.sinh(strength * t) / np.sinh(strength)


outer = 60.0
far = outer * stretch(55, 9.0)
r_nodes = np.concatenate([radius * (1 - stretch(50, 7.0)[::-1]),
                          radius + far[1:]])
half = 0.5 * stretch(16, 5.0)
plate_z = d * np.concatenate([half, 1 - half[-2::-1]])
gap_z = d + g * np.linspace(0, 1, 7)
z_nodes = np.concatenate([-far[::-1], plate_z[1:], gap_z[1:], d + g + far[1:]])
i_edge = 50
j_low = len(far) - 1
j_high = j_low + len(plate_z) - 1 + len(gap_z) - 1
assert abs(r_nodes[i_edge] - radius) < 1e-12
assert abs(z_nodes[j_low]) < 1e-12 and abs(z_nodes[j_high] - d - g) < 1e-12
R, Z = np.meshgrid(r_nodes, z_nodes, indexing="ij")
r_mid = 0.5 * (r_nodes[1:] + r_nodes[:-1])
z_mid = 0.5 * (z_nodes[1:] + z_nodes[:-1])
inside = (r_mid[:, None] < radius) & (z_mid > 0) & (z_mid < d)
fixed = np.zeros(R.shape, bool)
fixed[:i_edge + 1, [j_low, j_high]] = True
potential = np.zeros(R.shape)
potential[:i_edge + 1, j_high] = 1.0
disc_air = solve_field(R, Z, np.ones(inside.shape), fixed, potential, True)[0]
disc_plate = solve_field(R, Z, np.where(inside, eps, 1.0), fixed,
                         potential, True)[0]
# Integral equation for two coaxial discs in air, solved by Gauss quadrature
t, w = np.polynomial.legendre.leggauss(200)
kappa = (d + g) / radius
kernel = kappa / (np.pi * (kappa**2 + (t[:, None] - t)**2))
density = np.linalg.solve(np.eye(len(t)) - kernel * w, np.ones(len(t)))
disc_exact = 2 * radius * (w @ density)
assert abs(disc_air / disc_exact - 1) < 0.01
edge_excess = disc_plate / (np.pi * radius**2 / (d / eps + g)) - 1
assert 0 < edge_excess < 0.05

# Loss: complex series admittances, divided by i*omega*eps0*area/d
tan_plate = 0.001
y_plate = eps * (1 - 1j * tan_plate)
y_gap = d / g
complex_app = y_plate * y_gap / (y_plate + y_gap)
tan_app = -complex_app.imag / complex_app.real
assert abs(tan_app / (tan_plate / (1 + x_ratio)) - 1) < 1e-4

# Remaining neglected effects, from the field solver with changed inputs
eps_air = 1.0006
air_app = layered_capacitor(width, [(eps, d, d), (eps_air, g, g)])[0] * d / width
temp_coeff, warming = -8e-4, 10.0
eps_warm = eps * (1 + temp_coeff * warming)
warm_app = layered_capacitor(width, [(eps_warm, d, d), (1.0, g, g)])[0] * d / width
assert abs((warm_app / fem_app - 1) / (temp_coeff * warming)
           - 1 / (1 + x_ratio)) < 0.01
eps_axes = (90.0, 170.0)
axis_app = [layered_capacitor(width, [(e, d, d), (1.0, g, g)])[0] * d / width
            for e in eps_axes]
spark_gap = 350.0
spark_applied = spark_gap / gap_share

to_MV_cm = 1e-5  # from V/mm
print(f"plate permittivity (rough, rutile ceramic): {eps:.0f}")
print(f"plate thickness: {d:.2f} mm; total air gap: {g*1e3:.1f} micrometre")
print(f"electrode area: {width**2/100:.2f} cm2; applied voltage: {applied:.1f} V")
print(f"gap/thickness: {100*g/d:.2f} percent; x = eps*g/d: {x_ratio:.3f}")
print(f"air-equivalent thickness of plate d/eps: {d/eps*1e3:.2f} micrometre")
print(f"apparent permittivity, formula: {eps_app:.4f}")
print(f"apparent permittivity, field solver: {fem_app:.4f}")
print(f"apparent permittivity using spacing d+g: {fem_spacing:.4f}")
print(f"same total gap split 30/70 between faces: {split:.4f}")
print(f"capacitance with bonded electrodes: {cap_bonded*1e12:.2f} pF")
print(f"capacitance with air gap: {cap_si*1e12:.2f} pF")
print(f"capacitance with air gap: {cap_au:.4e} atomic units")
print(f"voltage share of gap: {100*gap_share:.2f} percent")
print(f"field in plate: {applied*field_plate*to_MV_cm:.3e} MV/cm")
print(f"field in gap: {applied*field_gap*to_MV_cm:.3e} MV/cm")
print(f"field ratio gap/plate: {field_gap/field_plate:.3f}")
for ratio, value in gap_table:
    print(f"gap {100*ratio:.1f} percent: apparent permittivity {value:.2f}")
print(f"ceiling d/g: {d/g:.1f}; for plate permittivity 1e5: {huge:.2f}")
print(f"recovered permittivity, gap taken 10 percent low: {recovered[0]:.2f}")
print(f"recovered permittivity, gap taken 10 percent high: {recovered[1]:.2f}")
print(f"relative error of eps per relative gap error: {slope:.4f}")
print(f"tilt, gap at edges: {gap1*1e3:.2f} and {gap2*1e3:.2f} micrometre")
print(f"tilt, column formula: {tilt_column:.3f}; field solver: {tilt_fem:.3f}")
print(f"disc radius for edge test: {radius:.3f} mm")
print(f"air disc capacitance, solver/integral equation: {disc_air/disc_exact:.5f}")
print(f"edge-field excess with plate and gap: {100*edge_excess:.2f} percent")
print(f"air permittivity (rough) {eps_air:.4f}: apparent {air_app:.4f}")
print(f"loss tangent of plate (rough): {tan_plate:.2e}; apparent: {tan_app:.2e}")
print(f"relative shift of real part by loss: {complex_app.real/eps_app-1:.2e}")
print(f"temperature coefficient of eps (rough): {temp_coeff:.1e} per K")
print(f"warming {warming:.0f} K: plate {eps_warm:.2f}, apparent {warm_app:.2f}")
for e, value in zip(eps_axes, axis_app):
    print(f"single-crystal direction (rough eps {e:.0f}): apparent {value:.2f}")
print(f"sparking voltage of air gap (rough): {spark_gap:.0f} V")
print(f"applied voltage at which gap sparks: {spark_applied:.0f} V")
print("all tests passed")
```

Output:

```
plate permittivity (rough, rutile ceramic): 100
plate thickness: 1.00 mm; total air gap: 10.0 micrometre
electrode area: 1.00 cm2; applied voltage: 1.0 V
gap/thickness: 1.00 percent; x = eps*g/d: 1.000
air-equivalent thickness of plate d/eps: 10.00 micrometre
apparent permittivity, formula: 50.0000
apparent permittivity, field solver: 50.0000
apparent permittivity using spacing d+g: 50.5000
same total gap split 30/70 between faces: 50.0000
capacitance with bonded electrodes: 88.54 pF
capacitance with air gap: 44.27 pF
capacitance with air gap: 7.5190e+09 atomic units
voltage share of gap: 50.00 percent
field in plate: 5.000e-06 MV/cm
field in gap: 5.000e-04 MV/cm
field ratio gap/plate: 100.000
gap 0.1 percent: apparent permittivity 90.91
gap 0.3 percent: apparent permittivity 76.92
gap 1.0 percent: apparent permittivity 50.00
gap 3.0 percent: apparent permittivity 25.00
gap 10.0 percent: apparent permittivity 9.09
ceiling d/g: 100.0; for plate permittivity 1e5: 99.90
recovered permittivity, gap taken 10 percent low: 90.91
recovered permittivity, gap taken 10 percent high: 111.11
relative error of eps per relative gap error: 1.0000
tilt, gap at edges: 0.01 and 19.99 micrometre
tilt, column formula: 54.919; field solver: 55.105
disc radius for edge test: 5.642 mm
air disc capacitance, solver/integral equation: 1.00104
edge-field excess with plate and gap: 0.70 percent
air permittivity (rough) 1.0006: apparent 50.0150
loss tangent of plate (rough): 1.00e-03; apparent: 5.00e-04
relative shift of real part by loss: 2.50e-07
temperature coefficient of eps (rough): -8.0e-04 per K
warming 10 K: plate 99.20, apparent 49.80
single-crystal direction (rough eps 90): apparent 47.37
single-crystal direction (rough eps 170): apparent 62.96
sparking voltage of air gap (rough): 350 V
applied voltage at which gap sparks: 700 V
all tests passed
```
